**Survival threshold in branching molecular-layer growth**

The program tests the statement that a seed site has live descendants forever with positive probability only if μ, the mean number of new live sites per occupied site, exceeds one; the exception is exactly one new site every time. Here s is the probability that a live site is occupied in a cycle, ℓ that the linker takes a brancher, r that a free arm stays live, and S is the survival probability of one seed. The program asserts that the closed formula for S agrees with iteration of an offspring law built by listing all events, and with event-by-event simulation within four standard errors. It also asserts the threshold for 192 random offspring laws, the slow decay at μ = 1, the shifted threshold when unoccupied sites can be deactivated, and the mean lifetime under a cap of four live sites. For s = 0.9, ℓ = 0.9 and r = 0.7 the output gives μ = 1.26 and S = 0.590; the simulated values are 0.581 at s = 0.9 and 0.592 at s = 0.45, with a standard error of 0.0034. The remaining lines estimate crowding, overlap of trees, correlated arm loss and thermal bond cutting, and thermal cutting is computed for an assumed barrier of 1.4 eV and attempt rate of 10¹³ per s. With these values, lack of room limits the model long before bond cutting does at 340 K; a barrier of 1.1 eV would reverse the order.

## Program and output

```python
"""Survival of reactive sites in unrestricted branching molecular-layer growth.

Result under test: if unoccupied sites stay live, a seed site has live
descendants forever with positive probability only if mu > 1, where mu is the
mean number of new live sites per occupied site. Exception: exactly one new
site every time (mu = 1, certain survival).

Symbols
  s    probability that a live site is occupied by a linker in one cycle
  ell  probability that the linker's outer end then takes a brancher
  r    probability that a free arm of the brancher stays live
  d    probability that an unoccupied site is deactivated in one cycle
  m    mean number of live sites after one cycle per live site before it
  S    probability that the tree grown from one seed never dies
"""
import itertools
import math
import numpy as np
from scipy.constants import k as k_joule, e as e_charge

rng = np.random.default_rng(20)


def site_law(s, ell, r, d=0.0, arms=2):
    """Law of live sites left by one site, by listing all events."""
    law = np.zeros(max(arms, 1) + 1)
    law[0] += (1 - s) * d
    law[1] += (1 - s) * (1 - d)
    law[0] += s * (1 - ell)
    for states in itertools.product((0, 1), repeat=arms):
        weight = s * ell
        for live in states:
            weight *= r if live else 1 - r
        law[sum(states)] += weight
    return law


def mean_of(law):
    return float(np.dot(np.arange(len(law)), law))


def alive_after(law, cycles):
    """Probability that a tree is alive, by iterating the generating function."""
    x = 0.0
    coefficients = [float(c) for c in law[::-1]]
    for _ in range(cycles):
        value = 0.0
        for c in coefficients:
            value = value * x + c
        x = value
    return 1.0 - x


def grow(count, s, ell, r):
    """One cycle of random events for an array of trees."""
    occupied = rng.binomial(count, s)
    branched = rng.binomial(occupied, ell)
    return count - occupied + rng.binomial(2 * branched, r)


def survival_formula(ell, r):
    return max(0.0, (2 * ell * r - 1) / (ell * r**2))


s, ell, r = 0.9, 0.9, 0.7
mu = 2 * ell * r
law = site_law(s, ell, r)
m = 1 + s * (mu - 1)
S = survival_formula(ell, r)
assert abs(law.sum() - 1) < 1e-14
assert abs(mean_of(law) - m) < 1e-13
assert abs(alive_after(law, 3000) - S) < 1e-10

# Monte Carlo of the events, at two occupation probabilities
trees = 21000
simulated = {}
for s_try, cycles in ((s, 60), (0.45, 90)):
    count = np.ones(trees, dtype=np.int64)
    for cycle in range(1, cycles + 1):
        count = grow(count, s_try, ell, r)
        if cycle == 10:
            expected = (1 + s_try * (mu - 1))**10
            error = count.std() / math.sqrt(trees)
            assert abs(count.mean() - expected) < 4 * error
    alive = count > 0
    simulated[s_try] = alive.mean()
    assert abs(alive.mean() - S) < 4 * math.sqrt(S * (1 - S) / trees)
    patch = alive.reshape(-1, 3).any(axis=1).mean()
    patch_formula = 1 - (1 - S)**3
    patch_error = math.sqrt(patch_formula * (1 - patch_formula) / (trees / 3))
    assert abs(patch - patch_formula) < 4 * patch_error

# Full population distribution over four cycles against the iteration
population = np.array([0.0, 1.0])
for cycle in range(1, 5):
    following = np.zeros(2**cycle + 1)
    power = np.array([1.0])
    for weight in population:
        following[:len(power)] += weight * power
        power = np.convolve(power, law)
    population = following
    assert abs(1 - population[0] - alive_after(law, cycle)) < 1e-13

# Threshold for random offspring laws with up to four new sites
laws = rng.dirichlet([3, 2, 1, 0.5, 0.5], size=200)
k_new = np.arange(5)
means = laws @ k_new
keep = np.abs(means - 1) > 0.02
laws, means = laws[keep], means[keep]
x = np.zeros(len(laws))
for _ in range(6000):
    x = (laws * x[:, None]**k_new).sum(axis=1)
below, above = means < 1, means > 1
lower_bound = 2 * (means - 1) / (laws @ (k_new * (k_new - 1)))
assert below.sum() > 20 and above.sum() > 20
assert np.all(1 - x[below] < 1e-9)
assert np.all(1 - x[above] > lower_bound[above] - 1e-9)

# Bifunctional partner: perfect chain survives, imperfect chain dies
assert alive_after(site_law(s, 1.0, 1.0, arms=1), 3000) > 1 - 1e-12
chain_law = site_law(s, ell, r, arms=1)
m_chain = mean_of(chain_law)
for cycles in (1, 5, 20):
    assert alive_after(chain_law, cycles) <= m_chain**cycles + 1e-14

# Critical branching: slow decay of the survival probability
r_c = 1 / (2 * ell)
critical_law = site_law(s, ell, r_c)
second_moment = 2 * ell * r_c**2
long_run = 20000
critical_ratio = (alive_after(critical_law, long_run)
                  * long_run * s * second_moment / 2)
assert abs(critical_ratio - 1) < 0.01

# Deactivation of unoccupied sites
d = 0.5
deactivated = {}
for s_try in (0.9, 0.6):
    mu_c = 1 + (1 - s_try) * d / s_try
    m_d = s_try * mu + (1 - s_try) * (1 - d)
    S_d = max(0.0, (m_d - 1) / (s_try * ell * r**2))
    numeric = alive_after(site_law(s_try, ell, r, d), 5000)
    assert abs(numeric - S_d) < 1e-9
    assert (numeric > 1e-6) == (mu > mu_c)
    deactivated[s_try] = (mu_c, S_d)


def capped_lifetime(cap):
    """Mean cycles to extinction if at most cap sites can be live."""
    matrix = np.zeros((cap, cap))
    power = np.array([1.0])
    for i in range(cap):
        power = np.convolve(power, law)
        for j in range(1, len(power)):
            matrix[i, min(j, cap) - 1] += power[j]
    return np.linalg.solve(np.eye(cap) - matrix, np.ones(cap))[0]


caps = (4, 8, 12)
lifetimes = [capped_lifetime(cap) for cap in caps]
assert 0 < lifetimes[0] < lifetimes[1] < lifetimes[2]
sample = 4000
count = np.ones(sample, dtype=np.int64)
total, total_square, cycle = 0.0, 0.0, 0
while len(count):
    cycle += 1
    count = np.minimum(grow(count, s, ell, r), caps[0])
    dead = np.count_nonzero(count == 0)
    total += dead * cycle
    total_square += dead * cycle**2
    count = count[count > 0]
sim_life = total / sample
sim_error = math.sqrt((total_square / sample - sim_life**2) / sample)
assert abs(sim_life - lifetimes[0]) < 4 * sim_error

# Both arms of a brancher lost or kept together, same mean
paired_law = np.array([s * (1 - ell * r), 1 - s, s * ell * r])
assert abs(mean_of(paired_law) - m) < 1e-13
S_paired = alive_after(paired_law, 3000)
assert abs(S_paired - (2 - 1 / (ell * r))) < 1e-10

# Room: live sites of a surviving tree against a hemisphere's capacity
seed_density, dense_start, max_density = 0.01, 3.0, 4.0   # per nm^2
reaches = (0.4, 1.0)                                      # nm per cycle
crowding = []
for reach in reaches:
    n = 1
    while (m**n / alive_after(law, n)
           <= 2 * math.pi * (n * reach)**2 * max_density):
        n += 1
    crowding.append(n)
half_spacing = 0.5 / math.sqrt(seed_density)
overlap = half_spacing / reaches[1]
fill_sparse = math.log(max_density / seed_density) / math.log(m)
fill_dense = math.log(max_density / dense_start) / math.log(m)

# Thermal cutting, with at most two linking bonds added to a path in each cycle
temperature, barrier, attempt, cycle_time = 340.0, 1.4, 1e13, 60.0
k_ev = k_joule / e_charge
cut = attempt * cycle_time * math.exp(-barrier / (k_ev * temperature))
thermal_limit = math.log(m) / (2 * cut)
steps = np.arange(1, int(2 * thermal_limit) + 2)
log_mean = np.cumsum(math.log(m) - 2 * steps * cut)
assert abs(steps[np.argmax(log_mean)] - thermal_limit) <= 1.01
hot_limit = barrier / (k_ev * math.log(2 * attempt * cycle_time / math.log(m)))

seeds_cm2 = seed_density * 1e14
chain_end = math.log(seeds_cm2) / -math.log(m_chain)

print(f"occupation s = {s}, brancher ell = {ell}, live arm r = {r} (probabilities)")
print(f"new sites per occupied site mu = {mu:.4f}")
print(f"live sites per live site per cycle m = {m:.4f}")
print(f"survival of one seed S = {S:.4f}, extinction = {1-S:.4f}")
print(f"Monte Carlo S, s=0.90: {simulated[0.9]:.4f}; s=0.45: {simulated[0.45]:.4f}")
print(f"Monte Carlo: {trees} trees, standard error {math.sqrt(S*(1-S)/trees):.4f}")
print(f"survival of a patch of 3 seeds = {patch_formula:.4f}")
for n in (1, 2, 5, 10, 20):
    print(f"alive after {n} cycles: {alive_after(law, n):.4f}, mean sites {m**n:.3f}")
print(f"threshold arm probability r_c = {r_c:.4f}")
for r_try in (0.5, 0.6, 0.7, 0.8, 0.9):
    S_try = survival_formula(ell, r_try)
    assert abs(alive_after(site_law(s, ell, r_try), 5000) - S_try) < 1e-9
    print(f"scan r = {r_try}: mu = {2*ell*r_try:.3f}, S = {S_try:.4f}")
print(f"random laws tested: {below.sum()} with mu<1, {above.sum()} with mu>1")
print(f"diamine: mu = {ell*r:.4f}, m = {m_chain:.4f}")
print(f"diamine: mean fraction of sites live after 10 cycles = {m_chain**10:.5f}")
print(f"diamine: seeds on 1 cm^2 = {seeds_cm2:.1e}, mean live = 1 at {chain_end:.1f} cycles")
print(f"critical: alive after 100 cycles = {alive_after(critical_law, 100):.5f}")
print(f"critical: asymptotic law at 100 cycles = {2/(100*s*second_moment):.5f}")
print(f"critical: ratio to asymptotic law at {long_run} cycles = {critical_ratio:.5f}")
for s_try, (mu_c, S_d) in deactivated.items():
    print(f"deactivation d = {d}, s = {s_try}: mu_c = {mu_c:.4f}, S = {S_d:.4f}")
for cap, life in zip(caps, lifetimes):
    print(f"cap of {cap} live sites: mean lifetime = {life:.4g} cycles")
print(f"cap of {caps[0]}: simulated lifetime = {sim_life:.1f} +- {sim_error:.1f} cycles")
print(f"arms lost in pairs, same mu: S = {S_paired:.4f}")
print(f"densities per nm^2: sparse {seed_density}, dense {dense_start}, max {max_density}")
for reach, n in zip(reaches, crowding):
    print(f"reach {reach} nm per cycle: tree exceeds its room at cycle {n}")
print(f"half seed spacing on a square grid = {half_spacing:.1f} nm, earliest overlap = {overlap:.1f} cycles")
print(f"maximum density reached: sparse {fill_sparse:.1f}, dense {fill_dense:.1f} cycles")
print(f"T = {temperature:.0f} K, barrier = {barrier} eV, cycle = {cycle_time:.0f} s")
print(f"attempt rate = {attempt:.0e} per s, cuts per bond per cycle = {cut:.2e}")
print(f"bond cutting stops mean growth no earlier than cycle {thermal_limit:.2e}")
print(f"bond cutting stops mean growth in the first cycle no lower than {hot_limit:.0f} K")
print("every check passed")
```

Printed output:

```
occupation s = 0.9, brancher ell = 0.9, live arm r = 0.7 (probabilities)
new sites per occupied site mu = 1.2600
live sites per live site per cycle m = 1.2340
survival of one seed S = 0.5896, extinction = 0.4104
Monte Carlo S, s=0.90: 0.5812; s=0.45: 0.5922
Monte Carlo: 21000 trees, standard error 0.0034
survival of a patch of 3 seeds = 0.9309
alive after 1 cycles: 0.8371, mean sites 1.234
alive after 2 cycles: 0.7549, mean sites 1.523
alive after 5 cycles: 0.6507, mean sites 2.861
alive after 10 cycles: 0.6042, mean sites 8.188
alive after 20 cycles: 0.5906, mean sites 67.035
threshold arm probability r_c = 0.5556
scan r = 0.5: mu = 0.900, S = 0.0000
scan r = 0.6: mu = 1.080, S = 0.2469
scan r = 0.7: mu = 1.260, S = 0.5896
scan r = 0.8: mu = 1.440, S = 0.7639
scan r = 0.9: mu = 1.620, S = 0.8505
random laws tested: 99 with mu<1, 93 with mu>1
diamine: mu = 0.6300, m = 0.6670
diamine: mean fraction of sites live after 10 cycles = 0.01743
diamine: seeds on 1 cm^2 = 1.0e+12, mean live = 1 at 68.2 cycles
critical: alive after 100 cycles = 0.03723
critical: asymptotic law at 100 cycles = 0.04000
critical: ratio to asymptotic law at 20000 cycles = 0.99937
deactivation d = 0.5, s = 0.9: mu_c = 1.0556, S = 0.4636
deactivation d = 0.5, s = 0.6: mu_c = 1.3333, S = 0.0000
cap of 4 live sites: mean lifetime = 61.09 cycles
cap of 8 live sites: mean lifetime = 1318 cycles
cap of 12 live sites: mean lifetime = 3.735e+04 cycles
cap of 4: simulated lifetime = 60.5 +- 1.3 cycles
arms lost in pairs, same mu: S = 0.4127
densities per nm^2: sparse 0.01, dense 3.0, max 4.0
reach 0.4 nm per cycle: tree exceeds its room at cycle 39
reach 1.0 nm per cycle: tree exceeds its room at cycle 51
half seed spacing on a square grid = 5.0 nm, earliest overlap = 5.0 cycles
maximum density reached: sparse 28.5, dense 1.4 cycles
T = 340 K, barrier = 1.4 eV, cycle = 60 s
attempt rate = 1e+13 per s, cuts per bond per cycle = 1.06e-06
bond cutting stops mean growth no earlier than cycle 9.90e+04
bond cutting stops mean growth in the first cycle no lower than 448 K
every check passed
```
